# Decay Length of Plasma Radicals in a Deep Cylindrical Hole: test program

```python
# Result under test: radicals in molecular flow in a long cylindrical hole
# decay along the axis with length  lam = d / sqrt(3 r),  for small r.
# d: hole diameter; r: probability that one wall impact removes a radical.
# Survivors leave the wall by the cosine law. Lengths in tests are in units of d.
# Independent road: exchange of flux between wall rings, mouth and bottom,
# built from geometric view factors, without any diffusion equation.
import numpy as np
from scipy import constants as const
from scipy.integrate import dblquad, quad
from scipy.linalg import toeplitz, solve


def flight_average(func):
    """Average over cosine-law flights; alpha from axis, beta from normal."""
    value, _ = dblquad(
        lambda beta, alpha: np.sin(alpha)**2 * np.cos(beta) / np.pi
        * func(alpha, beta), 0, np.pi, -np.pi / 2, np.pi / 2)
    return value


def long_flight_probability(x):
    """Probability of an axial step larger than +x, from the cosine law."""
    def integrand(beta):
        a = np.arctan(np.cos(beta) / x)
        return np.cos(beta) * (a / 2 - np.sin(2 * a) / 4) / np.pi
    return quad(integrand, -np.pi / 2, np.pi / 2)[0]


def disc_factor(x):
    """View factor between two coaxial discs of unit diameter, distance x."""
    return 1 / (np.sqrt(x * x + 1) + x)**2


def ring_exchange(length, r_wall, r_bottom, step):
    """Impinging flux on wall rings and bottom; mouth flux is one."""
    count = int(round(length / step))
    h = length / count
    edges = h * np.arange(count + 1)
    centres = edges[:-1] + h / 2
    gap = h * np.arange(count - 1)
    first = np.empty(count)
    first[0] = 1 - (1 - disc_factor(h)) / (2 * h)
    first[1:] = (disc_factor(gap) - 2 * disc_factor(gap + h)
                 + disc_factor(gap + 2 * h)) / (4 * h)
    disc_to_ring = disc_factor(edges[:-1]) - disc_factor(edges[1:])
    from_mouth = disc_to_ring / (4 * h)
    bottom_to_ring = disc_to_ring[::-1]
    matrix = np.zeros((count + 1, count + 1))
    matrix[:count, :count] = -(1 - r_wall) * toeplitz(first)
    matrix[:count, count] = -(1 - r_bottom) * bottom_to_ring / (4 * h)
    matrix[count, :count] = -(1 - r_wall) * bottom_to_ring
    matrix[np.diag_indices(count + 1)] += 1
    source = np.append(from_mouth, disc_factor(length))
    flux = solve(matrix, source)
    return centres, flux[:-1], flux[-1]


# Averages over one flight
mean_path = flight_average(lambda a, b: np.cos(b) / np.sin(a))
mean_square = flight_average(lambda a, b: (np.cos(b) / np.tan(a))**2)
assert abs(mean_path - 1) < 1e-6
assert abs(mean_square - 2 / 3) < 1e-6

# View factor against direct integration of the cosine law
for x in (0.3, 1.0, 4.0):
    eps = 1e-4
    slope = (disc_factor(x + eps) - disc_factor(x - eps)) / (2 * eps)
    assert abs(-slope / 4 / long_flight_probability(x) - 1) < 1e-5
tail_ratio = long_flight_probability(50.0) * 8 * 50.0**3
assert abs(tail_ratio - 1) < 0.01

# Without loss a closed hole must fill to a uniform flux
_, uniform, uniform_bottom = ring_exchange(20, 0.0, 0.0, 0.1)
assert np.max(np.abs(uniform - 1)) < 1e-8 and abs(uniform_bottom - 1) < 1e-8

# Loss-free tube with absorbing end: added resistance gives D/(d v)
passed_short = ring_exchange(100, 0.0, 1.0, 0.1)[2]
passed_long = ring_exchange(200, 0.0, 1.0, 0.1)[2]
resistance_per_length = (1 / passed_long - 1 / passed_short) / 100
diffusion_number = 1 / (4 * resistance_per_length)
assert abs(diffusion_number * 3 - 1) < 0.02

# Decay length from ring exchange, fitted between one and three lam
fits = []
double_depth = None
for r_test, depth_in_lam in ((1e-2, 20), (1e-3, 20), (1e-4, 8)):
    lam_test = 1 / np.sqrt(3 * r_test)
    z, flux, _ = ring_exchange(depth_in_lam * lam_test, r_test, r_test, 0.2)
    u = z / lam_test
    window = (u > 1) & (u < 3)
    line = np.polyfit(z[window], np.log(flux[window]), 1)
    fitted = -1 / line[0]
    fits.append((r_test, lam_test, fitted))
    # neglected terms are at most of relative order d/lam = sqrt(3 r)
    assert abs(fitted / lam_test - 1) < np.sqrt(3 * r_test)
    if r_test == 1e-3:
        excess = flux / np.exp(np.polyval(line, z))
        above = np.where((u > 3) & (excess > 2))[0]
        assert len(above) > 0
        double_depth = u[above[0]]
        assert 5 < double_depth < 18

# A specular bounce in a cylinder repeats the axial step
position = np.array([0.5, 0.0, 0.0])
direction = np.array([-0.6, 0.35, 0.5])
direction /= np.linalg.norm(direction)
steps = []
for _ in range(4):
    planar = direction[:2]
    path = -2 * position[:2] @ planar / (planar @ planar)
    position = position + path * direction
    steps.append(path * direction[2])
    normal = np.array([position[0], position[1], 0.0]) / 0.5
    direction = direction - 2 * (direction @ normal) * normal
assert np.ptp(steps) < 1e-12
diffuse_fraction = 0.9
runs = np.arange(1, 400)
weights = diffuse_fraction * (1 - diffuse_fraction)**(runs - 1)
run_gain = np.sum(weights * runs**2) / np.sum(weights * runs)
specular_gain = np.sqrt((2 - diffuse_fraction) / diffuse_fraction)
assert abs(np.sqrt(run_gain) - specular_gain) < 1e-10

# Worked example: oxygen radicals in an oxide-lined hole in silicon (rough)
d_nm, depth_nm, r = 60.0, 3000.0, 1e-3
temperature, pressure_torr = 550.0, 0.2
molecule_nm, film_nm = 0.35, 5.0
lam_nm = d_nm / np.sqrt(3 * r)
u_end = depth_nm / lam_nm
simple_bottom = 1 / np.cosh(u_end)
simple_middle = np.cosh(u_end / 2) / np.cosh(u_end)
q = np.sqrt(3 * r) / 4
m = 4 * np.sqrt(3 * r) / 3
refined_bottom = 1 / (np.cosh(u_end) + q * np.sinh(u_end)
                      + m * (np.sinh(u_end) + q * np.cosh(u_end)))
z, wall_flux, full_bottom = ring_exchange(depth_nm / d_nm, r, r, 0.1)
full_middle = np.interp(depth_nm / d_nm / 2, z, wall_flux)
assert abs(refined_bottom / full_bottom - 1) < 0.05
assert abs(simple_bottom / full_bottom - 1) < 0.20   # mouth drop left out
assert abs(simple_middle / full_middle - 1) < 0.20   # mouth drop left out

# Sizes of neglected effects
mass = 15.999 * const.atomic_mass
speed = np.sqrt(8 * const.k * temperature / (np.pi * mass))
diffusion = d_nm * 1e-9 * speed / 3
life_ns = d_nm * 1e-9 / (r * speed) * 1e9
pressure = pressure_torr * const.torr
free_path_um = const.k * temperature / (
    np.sqrt(2) * np.pi * (molecule_nm * 1e-9)**2 * pressure) * 1e6
life_path_um = d_nm / r * 1e-3
worst_gas = 1 / np.sqrt(1 + life_path_um / free_path_um)
narrow_lam = (d_nm - 2 * film_nm) / np.sqrt(3 * r)
narrow_bottom = 1 / np.cosh(depth_nm / narrow_lam)
assert free_path_um * 1e3 / d_nm > 100

print(f"mean flight path / d             {mean_path:.6f}")
print(f"mean square axial step / d^2     {mean_square:.6f}")
print(f"D/(d v) from tube resistance     {diffusion_number:.4f}")
print(f"P(x>50d) * 8 * 50^3              {tail_ratio:.4f}")
for r_test, lam_test, fitted in fits:
    print(f"r={r_test:.0e}: lam/d formula {lam_test:.3f}, rings {fitted:.3f}")
print(f"r=1e-3: flux twice exponential at {double_depth:.1f} lam")
print(f"hole diameter d                  {d_nm:.0f} nm")
print(f"hole depth L                     {depth_nm:.0f} nm")
print(f"aspect ratio L/d                 {depth_nm / d_nm:.0f}")
print(f"recombination probability r      {r:.4f}")
print(f"temperature                      {temperature:.0f} K")
print(f"pressure                         {pressure_torr:.1f} Torr")
print(f"decay length lam                 {lam_nm:.0f} nm")
print(f"decay length lam                 {lam_nm * 1e-3:.3f} um")
print(f"L/lam                            {u_end:.3f}")
print(f"half-depth flux, cosh formula    {simple_middle:.4f} of mouth")
print(f"half-depth flux, ring exchange   {full_middle:.4f} of mouth")
print(f"bottom flux, cosh formula        {simple_bottom:.4f} of mouth")
print(f"bottom-loss number q             {q:.4f}")
print(f"mouth-drop number m              {m:.4f}")
print(f"bottom flux, with q and m        {refined_bottom:.4f} of mouth")
print(f"bottom flux, ring exchange       {full_bottom:.4f} of mouth")
print(f"mean speed of O atoms            {speed:.0f} m/s")
print(f"diffusion coefficient D          {diffusion * 1e4:.3f} cm2/s")
print(f"life against wall loss alone     {life_ns:.1f} ns")
print(f"molecule diameter (rough)        {molecule_nm:.2f} nm")
print(f"gas mean free path               {free_path_um:.0f} um")
print(f"free path / hole diameter        {free_path_um * 1e3 / d_nm:.0f}")
print(f"path in life against wall loss   {life_path_um:.0f} um")
print(f"lam factor, all gas hits fatal   {worst_gas:.3f}")
print(f"diffuse fraction f               {diffuse_fraction:.1f}")
print(f"lam factor, partly specular      {specular_gain:.3f}")
print(f"film thickness on wall           {film_nm:.0f} nm")
print(f"lam in narrowed hole             {narrow_lam:.0f} nm")
print(f"bottom flux, narrowed, cosh      {narrow_bottom:.4f} of mouth")
# For r = 1e-2 the hole is 8.7 lam deep, where the cosh formula fails:
# long flights raise the bottom flux to about 1.2e-3, 3.4 times its value.
for r_other in (1e-4, 1e-2):
    lam_other = d_nm / np.sqrt(3 * r_other)
    bottom_other = 1 / np.cosh(depth_nm / lam_other)
    print(f"r={r_other:.0e}: lam {lam_other:.0f} nm, "
          f"bottom (cosh) {bottom_other:.2e}")
print("verified")
```

Running it gives:

```
mean flight path / d             1.000000
mean square axial step / d^2     0.666667
D/(d v) from tube resistance     0.3333
P(x>50d) * 8 * 50^3              0.9996
r=1e-02: lam/d formula 5.774, rings 5.823
r=1e-03: lam/d formula 18.257, rings 18.367
r=1e-04: lam/d formula 57.735, rings 58.041
r=1e-3: flux twice exponential at 10.3 lam
hole diameter d                  60 nm
hole depth L                     3000 nm
aspect ratio L/d                 50
recombination probability r      0.0010
temperature                      550 K
pressure                         0.2 Torr
decay length lam                 1095 nm
decay length lam                 1.095 um
L/lam                            2.739
half-depth flux, cosh formula    0.2696 of mouth
half-depth flux, ring exchange   0.2517 of mouth
bottom flux, cosh formula        0.1288 of mouth
bottom-loss number q             0.0137
mouth-drop number m              0.0730
bottom flux, with q and m        0.1185 of mouth
bottom flux, ring exchange       0.1212 of mouth
mean speed of O atoms            853 m/s
diffusion coefficient D          0.171 cm2/s
life against wall loss alone     70.3 ns
molecule diameter (rough)        0.35 nm
gas mean free path               523 um
free path / hole diameter        8721
path in life against wall loss   60 um
lam factor, all gas hits fatal   0.947
diffuse fraction f               0.9
lam factor, partly specular      1.106
film thickness on wall           5 nm
lam in narrowed hole             913 nm
bottom flux, narrowed, cosh      0.0747 of mouth
r=1e-04: lam 3464 nm, bottom (cosh) 7.15e-01
r=1e-02: lam 346 nm, bottom (cosh) 3.47e-04
verified
```
